# Equilibrium Tilt of a Perpendicular Magnet under a Damping-Like Torque

## Problem

A thin magnetic film has its easy axis along its normal, the $z$ direction. Its net anisotropy field is $B_K=200$ mT; "net" means that the demagnetizing field of the film has already been subtracted. A current along $x$ in a metal line beneath the film sends spins polarized along $\boldsymbol\sigma=+\hat{\mathbf y}$ into the magnet, where they act as a damping-like field of size $B_{DL}=10$ mT. The magnetization points along $+z$ before the current flows.

By what angle is the magnetization tilted from $z$ once it has come to rest with the current on? Is that state stable, and up to what damping-like field does such a state exist?

The film is treated as a single domain with unit magnetization vector $\mathbf m$. There is no applied field, and temperature and the field-like part of the torque are left out at first. The effective field is

$$\mathbf B=B_K m_z\hat{\mathbf z}+B_{DL}\,\boldsymbol\sigma\times\mathbf m .$$

The first term follows from the anisotropy energy per unit magnetic moment, $-\tfrac12B_Km_z^2$, as minus its derivative with respect to $\mathbf m$. The second turns with the magnetization. The motion obeys the Gilbert equation

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m},$$

with $\gamma>0$ and damping $\alpha=0.02$. Reversing the current, or the sign of the spin Hall efficiency, reverses $B_{DL}$ and with it the tilt.

## First estimate by scaling

Near the easy axis the damping-like field is horizontal: $\hat{\mathbf y}\times\hat{\mathbf z}=\hat{\mathbf x}$, so it pushes $\mathbf m$ toward $+x$ with strength $B_{DL}$. The anisotropy pulls back. For a small tilt $\theta$ its energy per moment is $\tfrac12B_K\sin^2\theta\approx\tfrac12B_K\theta^2$, so the restoring field is $B_K\theta$. Balance gives

$$\theta\approx h,\qquad h\equiv\frac{B_{DL}}{B_K}=\frac{10}{200}=0.05\ \text{rad}=2.86^\circ .$$

Only the ratio of the two fields enters. The estimate assumes that the tilt is small, that the push keeps its initial strength, and that the magnet settles in this state at all.

## Exact equilibrium

At rest $\dot{\mathbf m}=0$, so the Gilbert equation requires $\mathbf m\times\mathbf B=0$. The damping constant drops out: it affects the approach to equilibrium, not its position. With

$$\hat{\mathbf y}\times\mathbf m=m_z\hat{\mathbf x}-m_x\hat{\mathbf z},$$

the field has components $B_x=B_{DL}m_z$, $B_y=0$ and $B_z=B_Km_z-B_{DL}m_x$. The components of $\mathbf T=\mathbf m\times\mathbf B$ are therefore

$$T_x=m_yB_z-m_zB_y=m_y(B_Km_z-B_{DL}m_x),$$

$$T_y=m_zB_x-m_xB_z=B_{DL}(m_z^2+m_x^2)-B_Km_xm_z=B_{DL}(1-m_y^2)-B_Km_xm_z,$$

$$T_z=m_xB_y-m_yB_x=-B_{DL}m_ym_z .$$

The second line uses $m_x^2+m_y^2+m_z^2=1$. All three components must vanish.

Take first $m_z\neq0$, which includes every state near the easy axis. Then $T_z=0$ forces $m_y=0$, which also makes $T_x$ vanish. What remains of $T_y=0$ is

$$m_xm_z=\frac{B_{DL}}{B_K}.$$

Writing $\mathbf m=(\sin\theta,0,\cos\theta)$ and using $2\sin\theta\cos\theta=\sin2\theta$,

$$\boxed{\sin2\theta=\frac{2B_{DL}}{B_K}}$$

The root that goes to zero with the current is

$$\theta=\tfrac12\arcsin(2h)=\tfrac12\arcsin(0.1)=0.05008\ \text{rad}=2.87^\circ .$$

The magnetization is then $m_x=0.0501$, $m_z=0.9987$. A tilt of about $2.9^\circ$ costs little of the vertical component, since $1-\cos\theta$ is of second order in $\theta$.

## Comparison of the two results

The series $\arcsin u=u+u^3/6+\dots$ with $u=2h$ gives

$$\theta=\frac12\left(2h+\frac{8h^3}{6}+\dots\right)=h+\frac{2h^3}{3}+\dots$$

The estimate is thus too small by a relative amount close to $2h^2/3=0.17\%$ of the exact tilt. That is far below the uncertainty with which either field would be known in a device.

The error is small partly because it is of third order in $h$. Its sign has a simple cause. The damping-like field is perpendicular to $\mathbf m$ throughout the $xz$ plane, so its full strength $B_{DL}$ keeps pushing. The restoring field is $B_K\sin\theta\cos\theta$, which grows more slowly than $B_K\theta$. The magnet must lean a little further than the linear law says.

An ordinary magnetic field of 10 mT, fixed along $x$, makes a useful second case. Its energy per moment is

$$e(\theta)=\tfrac12B_K\sin^2\theta-B\sin\theta,\qquad \frac{de}{d\theta}=\cos\theta\,(B_K\sin\theta-B).$$

For a tilt below $90^\circ$ the minimum lies at $\sin\theta=B/B_K$, which gives $2.866^\circ$ instead of $2.870^\circ$. The fixed field loses leverage as the magnet leans, because its component perpendicular to $\mathbf m$ is $B\cos\theta$. At this drive the difference is too small to tell the two fields apart by the size of the tilt.

The direction of the tilt does tell them apart. The condition $m_xm_z=h$ is unchanged when $m_x$ and $m_z$ both change sign, so a magnet that starts near $-z$ has $m_x=-0.0501$. A fixed field tilts both states toward $+x$, with $m_x=+0.0500$ in the down state. Comparing the two memory states therefore separates a damping-like field from a fixed field along the current.

## Stability of the tilted state

An equilibrium is of use only if small deviations die out. Let

$$\mathbf m'=\mathbf m+u\,\hat{\mathbf e}+v\,\hat{\mathbf y},\qquad \hat{\mathbf e}=(\cos\theta,0,-\sin\theta),$$

with small $u$ (in the $xz$ plane) and $v$ (out of it). These vectors satisfy $\mathbf m\times\hat{\mathbf e}=\hat{\mathbf y}$ and $\mathbf m\times\hat{\mathbf y}=-\hat{\mathbf e}$.

For a deviation in the plane, the field component along the direction of increasing angle is $B_{DL}-B_K\sin\theta\cos\theta$. It vanishes at equilibrium, and its derivative with respect to $\theta$ is $-B_K\cos2\theta$. The transverse field is therefore $-au$ with

$$a=B_K\cos2\theta,$$

and its torque is $\mathbf m\times(-au\,\hat{\mathbf e})=-au\,\hat{\mathbf y}$.

For a deviation out of the plane, $\mathbf B$ does not change to first order, because it does not contain $m_y$. At equilibrium $\mathbf B$ is parallel to $\mathbf m$, with length

$$b=\mathbf m\cdot\mathbf B=B_Km_z^2=B_K\cos^2\theta,$$

since $\boldsymbol\sigma\times\mathbf m$ has no component along $\mathbf m$. The torque is $v\,\hat{\mathbf y}\times b\mathbf m=bv\,\hat{\mathbf e}$. Together, $\mathbf T=bv\,\hat{\mathbf e}-au\,\hat{\mathbf y}$.

The Gilbert equation must be solved for $\dot{\mathbf m}$. Taking its cross product with $\mathbf m$, and using $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$, gives $\mathbf m\times\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf T-\alpha\dot{\mathbf m}$. Inserting this back,

$$(1+\alpha^2)\,\dot{\mathbf m}=-\gamma(\mathbf T+\alpha\,\mathbf m\times\mathbf T).$$

Here $\mathbf m\times\mathbf T=bv\,\hat{\mathbf y}+au\,\hat{\mathbf e}$, so

$$(1+\alpha^2)\dot u=-\gamma(\alpha a\,u+b\,v),\qquad(1+\alpha^2)\dot v=\gamma(a\,u-\alpha b\,v).$$

The sum and product of the two eigenvalues are the trace and determinant of this system:

$$\lambda_1+\lambda_2=-\frac{\alpha\gamma(a+b)}{1+\alpha^2},\qquad \lambda_1\lambda_2=\frac{\gamma^2ab}{1+\alpha^2}.$$

Both deviations decay when the sum is negative and the product positive. In the example $a=199.0$ mT and $b=199.5$ mT, so the state is stable. The second root of $\sin2\theta=2h$ lies at $90^\circ-\theta=87.1^\circ$. There $\cos2\theta<0$, the product is negative, and the state is a saddle.

For weak damping the magnetization circles the equilibrium at the angular frequency $\gamma\sqrt{ab}$ and the deviation decays at the rate $\alpha\gamma(a+b)/2$. With $\gamma=1.76\times10^{11}$ rad/(s T) and a mean stiffness field of 0.199 T,

$$f\approx\frac{1.76\times10^{11}\times0.199}{2\pi}\ \text{Hz}\approx5.6\ \text{GHz},$$

$$\tau\approx\frac{1}{0.02\times1.76\times10^{11}\times0.199}\ \text{s}\approx1.4\ \text{ns}.$$

If the current is switched on suddenly, $\mathbf m$ starts at a distance $\theta$ from its new equilibrium and swings to the far side. Because $a\approx b$, the path is nearly a shrinking circle. Half a turn lasts $\pi/(\gamma\sqrt{ab})$, and the radius shrinks to about $e^{-\pi\alpha}=0.94$ of its initial value. The largest tilt should be near $2.87^\circ\times1.94=5.6^\circ$. Integration of the full equation of motion from $+z$ gives a peak of $5.57^\circ$ and a final tilt of $2.870^\circ$, so the magnet does reach the state found above.

## The strong-drive limit

Since $\sin2\theta$ cannot exceed 1, tilted states exist only for

$$B_{DL}\le\frac{B_K}{2}=100\ \text{mT}.$$

At the limit the stable root and the saddle meet at $45^\circ$, where $a=0$. The example uses one tenth of this field. The limit concerns the existence of the equilibrium. A suddenly applied field below 100 mT can still carry the magnet past the saddle by overshoot. With $\alpha=0.02$, integration from $+z$ settles in the tilted state up to about 81 mT, but from about 82 mT upward it escapes and ends along $-\boldsymbol\sigma$. Both limits hold for a single domain without field-like torque. Neither is the switching threshold of a real film, which can reverse through domains.

Beyond the limit, the $y$ component of the motion shows where the magnet goes. Without damping,

$$\dot m_y=-\gamma\left[B_{DL}(1-m_y^2)-B_Km_xm_z\right].$$

Because $|m_xm_z|\le\tfrac12(m_x^2+m_z^2)=\tfrac12(1-m_y^2)$, the bracket is positive for $B_{DL}>B_K/2$ unless $m_y=\pm1$. The magnetization then moves steadily toward $-\boldsymbol\sigma$. With $\alpha=0.02$ and 120 mT applied suddenly to a magnet along $+z$, integration ends at $m_y=-1.000$.

## A competing equilibrium

The case $m_z=0$ was set aside. There $T_y=0$ requires $m_y=\pm1$, and the other components vanish too. The directions $\pm\boldsymbol\sigma$ are thus equilibria at any current, including the 10 mT of the problem.

Near $-\boldsymbol\sigma$ write $\mathbf m=(x,-1,z)$ with small $x$ and $z$. To first order $T_x=B_{DL}x-B_Kz$ and $T_z=B_{DL}z$, while $\mathbf m\times\mathbf T=T_x\hat{\mathbf z}-T_z\hat{\mathbf x}$. The equation of motion becomes

$$(1+\alpha^2)\dot x=-\gamma\left[B_{DL}x-(B_K+\alpha B_{DL})z\right],$$

$$(1+\alpha^2)\dot z=-\gamma\left[\alpha B_{DL}x+(B_{DL}-\alpha B_K)z\right].$$

The matrix in the brackets has determinant $B_{DL}^2-\alpha B_KB_{DL}+\alpha B_KB_{DL}+\alpha^2B_{DL}^2=(1+\alpha^2)B_{DL}^2$, which is positive. Its trace is $2B_{DL}-\alpha B_K$. Deviations decay when the trace is positive, that is, for

$$B_{DL}>\frac{\alpha B_K}{2}=2\ \text{mT}.$$

At 10 mT the state along $-\boldsymbol\sigma$ is therefore stable as well, although it lies in the hard plane of the anisotropy: the spin torque damps deviations faster than the anisotropy, acting through $\alpha$, amplifies them. For $+\boldsymbol\sigma$ the sign of $B_{DL}$ in the trace is reversed, and the state is unstable. The answer of $2.87^\circ$ thus belongs to a magnet that starts along $+z$, as the problem specifies, and not to every starting direction.

## The numbers in a memory device

The current behind 10 mT follows from a count of angular momentum. A charge current density $J$ with damping-like efficiency $\xi$ delivers $\xi J/e$ spins per area and time, each carrying $\hbar/2$. A layer of magnetization $M_s$ and thickness $t$ has angular momentum $M_st/\gamma$ per area. The quotient is the turning rate of a magnet along $z$, which must equal $\gamma B_{DL}$:

$$\frac{\hbar\xi J/(2e)}{M_st/\gamma}=\gamma B_{DL}\quad\Rightarrow\quad J=\frac{2eM_st\,B_{DL}}{\hbar\xi}.$$

Rough typical values for a CoFeB/MgO layer on a heavy-metal line are $M_s=1000$ kA/m, $t=1$ nm and $\xi=0.15$. They give

$$J=\frac{2(1.602\times10^{-19})(10^6)(10^{-9})(0.01)}{(1.055\times10^{-34})(0.15)}\ \text{A/m}^2=2.0\times10^{11}\ \text{A/m}^2,$$

or $2.0\times10^7$ A/cm$^2$. This is a large density, of the order used in pulsed operation of such lines, so heating cannot be dismissed. If it lowered $B_K$ by 10% at fixed $B_{DL}$, the tilt would rise to $3.19^\circ$, about 11% above the cold value. Real stacks also have a field-like torque, which adds a field $B_{FL}\boldsymbol\sigma$. To first order it gives $m_y\approx B_{FL}/B_K$ and leaves $m_x$ unchanged. An assumed 5 mT yields a total tilt of about $\sqrt{10^2+5^2}/200=0.056$ rad; the full torque balance gives $3.21^\circ$, now partly out of the $xz$ plane. The magnetic field of the current itself is smaller: for a line 5 nm thick and 200 nm wide it is 0.62 mT at the magnet, which alone would tilt it by $0.18^\circ$ along the $y$ axis.

Thermal motion at fixed $B_K$ changes the meaning of the answer more than its value. Take a dot of diameter 50 nm and volume $V$ at 300 K, and let its own net anisotropy field again be $B_K=200$ mT. The energy barrier for uniform rotation without current is

$$\Delta=\frac{M_sVB_K}{2k_BT}=47.4$$

in units of $k_BT$. A dot cut from the film of the problem would have a weaker demagnetizing field than the film, hence a larger $B_K$ (by about 115 mT for a uniformly magnetized disc of this size with $M_s=1000$ kA/m) and a higher barrier. At this diameter reversal through a domain wall costs a similar energy, about $48\,k_BT$ for an exchange stiffness of 10 pJ/m, so $\Delta$ serves here to size the fluctuations and is not a retention figure. Near the axis the energy is $\tfrac12M_sVB_K(\theta_x^2+\theta_y^2)$, and each of the two terms has the mean value $\tfrac12k_BT$. Hence

$$\langle\theta_x^2+\theta_y^2\rangle\approx\frac{2k_BT}{M_sVB_K}=\frac1\Delta,$$

so the rms angle is about $1/\sqrt{47.4}=0.145$ rad, or $8.3^\circ$; the full Boltzmann average of $\sin^2\theta$ over the upper well, whose square root is read as an angle in radians, gives $8.4^\circ$. The dot wanders over angles almost three times the static tilt. The $2.9^\circ$ describes its average direction, not a snapshot.

The average itself moves little. With a fixed 10 mT field standing in for the damping-like one, the thermal mean of $m_x$ in the upper well is 0.0506, against 0.0500 without thermal motion. Because the damping-like field has no such Boltzmann distribution in general, this 1% indicates only the order of the correction. Nonuniform magnetization and thermally activated escape from the tilted state lie outside the estimate. A field-like field of 5 mT or a 10% loss of $B_K$ by heating, as assumed above, would each change the $2.9^\circ$ far more than the small-angle approximation does. The values used here are collected in the numerical output below.

## Values computed for the example and the checks

```
anisotropy field B_K: 200 mT
damping-like field B_DL: 10 mT
ratio h = B_DL/B_K: 0.0500
tilt, small-angle estimate: 2.8648 deg
tilt, closed formula: 2.8696 deg
tilt, vector torque root: 2.8696 deg
tilt, end of time integration: 2.8696 deg
tilt in radians: 0.050084 rad
small-angle relative error: 0.167 %
tilt under a fixed x field: 2.8660 deg
m_x, up state: 0.05006
m_z, up state: 0.99875
m_x, down state: -0.05006
m_x, down state under fixed field: 0.05000
partner (saddle) angle: 87.130 deg
largest balanced B_DL: 100.00 mT
angle at that limit: 45.0 deg
damping alpha: 0.02
in-plane stiffness field a: 199.00 mT
out-of-plane stiffness field b: 199.50 mT
1/e settling time: 1.43 ns
precession frequency: 5.58 GHz
peak tilt after sudden current: 5.57 deg
-sigma state stable above B_DL: 2.000 mT
strong-drive test field: 120 mT
final m_y under strong drive: -1.00000
magnetization M_s: 1000 kA/m
magnet thickness: 1.0 nm
magnet diameter: 50 nm
damping-like efficiency xi: 0.15
line thickness: 5 nm
line width: 200 nm
current density needed: 2.026e+07 A/cm2
field-like field tried: 5.0 mT
total tilt with field-like field: 3.209 deg
m_y with field-like field: 0.02506
Oersted field at magnet: 0.624 mT
tilt from Oersted field alone: 0.179 deg
tilt with B_K lowered by 10 %: 3.190 deg
temperature: 300 K
barrier over kT, no current: 47.4
thermal rms angle, no current: 8.37 deg
thermal mean m_x, fixed-field stand-in: 0.05056
```
